# False misfit from a measured substrate lattice in density-functional films: verification in Python

```python
"""
Result under test: fixing a calculated film to a measured substrate lattice
imposes the strain (1+f)/(1+d)-1 instead of the misfit f, where d is the relative
error of the functional's bulk film lattice. Setting a_par = a_X*(1+f)
restores the strain f; it does not by itself guarantee the right polar state, since
the functional's lattice error can also shift the Landau coefficients.
Symbols: a_X film lattice in functional X; eta in-plane strain; eta3 normal strain;
P polarization; C stiffness; g strain-polarization coupling; alpha, b11, b12
Landau coefficients at fixed strain; s spurious hydrostatic tension.
The Landau parameters are rough, rounded values in the regime of SrTiO3.
H2 serves as a true density-functional check of how a length error arises.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq
from pyscf import gto, scf, dft, cc

C11, C12, C44 = 320e9, 100e9, 120e9          # Pa
g11, g12, g44 = 12e9, -1e9, 2e9              # J m/C^2
alpha, b11, b12 = 5e7, 2.5e9, 2.0e9          # J m/C^2, J m^5/C^4
a_film = 0.390                               # nm
misfit = 0.01


def energy(eta, eta3, P, eta4=0.0, eta5=0.0, s=0.0):
    """Energy density in MJ/m^3, in-plane strains equal, in-plane shear zero."""
    p1, p2, p3 = np.asarray(P)**2
    elastic = (0.5*C11*(2*eta**2 + eta3**2) + C12*(eta**2 + 2*eta*eta3)
               + 0.5*C44*(eta4**2 + eta5**2))
    landau = (alpha*(p1 + p2 + p3) + b11*(p1**2 + p2**2 + p3**2)
              + b12*(p1*p2 + p2*p3 + p1*p3))
    coupling = (-g11*(eta*(p1 + p2) + eta3*p3)
                - g12*(eta*(p2 + p3) + eta*(p1 + p3) + eta3*(p1 + p2))
                - g44*(eta4*P[1]*P[2] + eta5*P[0]*P[2]))
    return (elastic + landau + coupling - s*(2*eta + eta3))/1e6


def film_state(a_par, a_X):
    """Full minimization; returns in-plane and out-of-plane P in uC/cm2."""
    eta = a_par/a_X - 1

    def target(x):
        return energy(eta, x[0]/100, x[3:]*0.1, x[1]/100, x[2]/100)
    best = None
    for start in ([0.02, 0.01, 1], [1, 0.02, 0.01], [1, 0.9, 0.02], [1, 0.9, 0.8]):
        res = minimize(target, np.array([0, 0, 0] + start, float), method="BFGS")
        if best is None or res.fun < best.fun:
            best = res
    P = best.x[3:]*10.0
    return np.hypot(P[0], P[1]), abs(P[2])


slope_in = g11 + g12 - 2*g12*C12/C11
slope_out = 2*(g11*C12/C11 - g12)
B_in = b11/2 + b12/4 - g12**2/(2*C11)
B_out = b11 - g11**2/(2*C11)
M = C11 + C12 - 2*C12**2/C11


def formula_state(eta):
    A_in, A_out = alpha - slope_in*eta, alpha + slope_out*eta
    P_in = np.sqrt(max(0.0, -A_in/(2*B_in)))*100
    P_out = np.sqrt(max(0.0, -A_out/(2*B_out)))*100
    return P_in, P_out


# Landau formulas against full minimization
for eta in (-0.02, -0.01, 0.0, 0.008, 0.01, 0.02):
    assert np.allclose(film_state(1 + eta, 1.0), formula_state(eta), atol=0.02)
eta_in, eta_out = alpha/slope_in, -alpha/slope_out
for edge in (eta_in, eta_out):
    assert max(film_state(1 + 0.9*edge, 1.0)) < 0.1
    assert max(film_state(1 + 1.1*edge, 1.0)) > 1.0


def relaxed(eta, P=(0, 0, 0), s=0.0):
    res = minimize_scalar(lambda x: energy(eta, x/100, P, s=s), bracket=(-1, 1))
    return res.fun, res.x/100


print("MODEL: rough SrTiO3-like parameters, not a DFT result")
print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"g11, g12, g44 = {g11/1e9:.0f}, {g12/1e9:.0f}, {g44/1e9:.0f} 1e9 J m/C^2")
print(f"alpha = {alpha/1e6:.0f} 1e6 J m/C^2")
print(f"b11, b12 = {b11/1e9:.1f}, {b12/1e9:.1f} 1e9 J m^5/C^4")
print(f"slopes in, out = {slope_in/1e9:.3f}, {slope_out/1e9:.3f} 1e9 J m/C^2")
print(f"B_in, B_out = {B_in/1e9:.3f}, {B_out/1e9:.3f} 1e9 J m^5/C^4")
print(f"biaxial modulus M = {M/1e9:.1f} GPa")
print(f"polar thresholds: {100*eta_in:+.2f} % (in), {100*eta_out:+.2f} % (out)")
print(f"film lattice = {a_film:.4f} nm; substrate at f=+1% = "
      f"{a_film*(1+misfit):.4f} nm")

# False and referenced protocols, response transferable in own strain
for f in (0.0, misfit):
    for d in (0.01, -0.01):
        a_X, a_sub = a_film*(1 + d), a_film*(1 + f)
        eta = a_sub/a_X - 1
        h = 1e-5
        stress = (relaxed(eta + h)[0] - relaxed(eta - h)[0])/(4*h)/1e3   # GPa
        assert abs(stress - M*eta/1e9) < 1e-3
        eta3 = relaxed(eta)[1]
        assert abs(eta3 + 2*C12/C11*eta) < 1e-6
        wrong, right = film_state(a_sub, a_X), film_state(a_X*(1 + f), a_X)
        print(f"f={100*f:+.0f}% d={100*d:+.0f}%: a_X={a_X:.4f} nm, "
              f"referenced a_par={a_X*(1+f):.4f} nm")
        print(f"  false protocol: strain {100*eta:+.2f} %, nonpolar stress "
              f"{stress:+.2f} GPa, c/a {(1+eta3)/(1+eta):.4f}")
        print(f"  P(in,out) uC/cm2: false {wrong[0]:.1f},{wrong[1]:.1f}; "
              f"referenced {right[0]:.1f},{right[1]:.1f}")

d_sub, d_film = 0.008, 0.01
eta_both = (1 + misfit)*(1 + d_sub)/(1 + d_film) - 1
P_both = film_state(1 + eta_both, 1.0)
print(f"both lattices from X (errors {100*d_sub:.1f} %, {100*d_film:.1f} %), f=+1%: "
      f"strain {100*eta_both:+.2f} %, P in-plane {P_both[0]:.1f} uC/cm2")


# Functional = reference energy + spurious hydrostatic tension
def coefficients(eta, s):
    """Quadratic coefficients from relaxed energies, quartic part extrapolated away."""
    out = []
    for axis in (np.array([1.0, 0, 0]), np.array([0, 0, 1.0])):
        c = [(relaxed(eta, p*axis, s)[0] - relaxed(eta, s=s)[0])/p**2
             for p in (0.02, 0.01)]
        out.append((4*c[1] - c[0])/3)
    return np.array(out)                     # 1e6 J m/C^2


d = 0.01
s = (C11 + 2*C12)*d
bulk = minimize(lambda x: energy(x[0]/100, x[1]/100, (0, 0, 0), s=s), [0.0, 0.0])
assert np.allclose(bulk.x/100, d, atol=1e-6)
print(f"SPURIOUS TENSION giving d=+1%: {s/1e9:.2f} GPa")
print("quadratic coefficients A_in, A_out, A_out-A_in in 1e6 J m/C^2:")
factor = (g11 - g12)*(1 + 2*C12/C11)/1e6
for f in (0.0, misfit):
    ref = coefficients(f, 0.0)
    good = coefficients((1 + d)*(1 + f) - 1, s)
    bad = coefficients(f, s)
    assert abs(ref[1] - ref[0] - factor*f) < 0.05
    assert abs(good[1] - good[0] - factor*f*(1 + d)) < 0.05
    assert abs(bad[1] - bad[0] - factor*(f - d)) < 0.05
    if f == 0.0:
        assert np.allclose(good - ref, -(g11 + 2*g12)*d/1e6, atol=0.05)
    for name, c in (("reference", ref), ("referenced", good), ("false", bad)):
        print(f"  f={100*f:+.0f}% {name:10s}: {c[0]:+.1f}, {c[1]:+.1f}, "
              f"{c[1]-c[0]+0.0:+.1f}")

# H2: true functionals against full CI (CCSD for two electrons), same basis
lengths = np.arange(0.68, 0.8401, 0.02)      # angstrom
curves = {"CCSD": [], "LDA": [], "PBE": []}
for r in lengths:
    mol = gto.M(atom=f"H 0 0 0; H 0 0 {r:.6f}", basis="cc-pvtz", verbose=0)
    hf = scf.RHF(mol)
    hf.conv_tol = 1e-11
    hf.kernel()
    corr = cc.CCSD(hf)
    corr.conv_tol, corr.conv_tol_normt = 1e-10, 1e-7
    corr.kernel()
    assert hf.converged and corr.converged
    curves["CCSD"].append(corr.e_tot)
    for name, xc in (("LDA", "lda,vwn"), ("PBE", "pbe,pbe")):
        ks = dft.RKS(mol)
        ks.xc, ks.conv_tol, ks.grids.level = xc, 1e-10, 4
        curves[name].append(ks.kernel())
        assert ks.converged
hartree = const.physical_constants["Hartree energy"][0]
fits, minima = {}, {}
for name, values in curves.items():
    fits[name] = np.poly1d(np.polyfit(lengths - 0.76, values, 6))
    minima[name] = brentq(fits[name].deriv(), -0.06, 0.06)
x_ref = minima["CCSD"]
k_ref = fits["CCSD"].deriv(2)(x_ref)
print("H2, cc-pVTZ; reference CCSD = full CI in this basis")
print(f"  CCSD length {(x_ref+0.76)/10:.5f} nm, "
      f"stiffness {k_ref*hartree/1e-20:.0f} N/m")
for name in ("LDA", "PBE"):
    slope = fits[name].deriv()(x_ref)
    actual, predicted = minima[name] - x_ref, -slope/k_ref
    same = fits[name].deriv(2)(x_ref)/k_ref
    own = fits[name].deriv(2)(minima[name])/k_ref
    assert abs(predicted/actual - 1) < 0.10
    assert abs(same - 1) < abs(own - 1)
    print(f"  {name}: length {(minima[name]+0.76)/10:.5f} nm, error "
          f"{100*actual/(x_ref+0.76):+.2f} %, predicted from force "
          f"{100*predicted/(x_ref+0.76):+.2f} %")
    print(f"    outward force at CCSD length {-slope*hartree/1e-10*1e9:.3f} nN; "
          f"stiffness/CCSD: same length {same:.3f}, own minimum {own:.3f}")

# Size of neglected effects, from rough SrTiO3-like values
curie, T0, T_zero, T_room, expansion, eps_b = 8e4, 30.0, 40.0, 300.0, 1e-5, 5.0
alpha_room = (T_room - T0)/(2*const.epsilon_0*curie)
alpha_zero = T_zero/(2*const.epsilon_0*curie)
depol = 1/(2*const.epsilon_0*eps_b)
nu = C12/(C11 + C12)
thickness = 10.0
for _ in range(200):
    thickness = a_film*(np.log(thickness/a_film) + 1)/(8*np.pi*(1 + nu)*misfit)
print("NEGLECTED EFFECTS (rough estimates)")
print(f"  inputs: Curie constant {curie:.0f} K, T0 {T0:.0f} K, zero-point "
      f"{T_zero:.0f} K, expansion {expansion:.0e} /K, eps_b {eps_b:.0f}")
print(f"  thermal expansion over {T_room:.0f} K: {100*expansion*T_room:.2f} %")
print(f"  zero-point rise of alpha: {alpha_zero/1e6:.0f} 1e6 J m/C^2")
print(f"  alpha at {T_room:.0f} K: {alpha_room/1e6:.0f} 1e6 J m/C^2; in-plane "
      f"threshold {100*alpha_room/slope_in:+.2f} %")
print(f"  open-circuit depolarizing term: {depol/1e6:.0f} 1e6 J m/C^2")
print(f"  dislocation critical thickness at 1 %: {thickness:.1f} nm (nu={nu:.2f})")
print("checks complete")
```

Printed output:

```
MODEL: rough SrTiO3-like parameters, not a DFT result
C11, C12, C44 = 320, 100, 120 GPa
g11, g12, g44 = 12, -1, 2 1e9 J m/C^2
alpha = 50 1e6 J m/C^2
b11, b12 = 2.5, 2.0 1e9 J m^5/C^4
slopes in, out = 11.625, 9.500 1e9 J m/C^2
B_in, B_out = 1.748, 2.275 1e9 J m^5/C^4
biaxial modulus M = 357.5 GPa
polar thresholds: +0.43 % (in), -0.53 % (out)
film lattice = 0.3900 nm; substrate at f=+1% = 0.3939 nm
f=+0% d=+1%: a_X=0.3939 nm, referenced a_par=0.3939 nm
  false protocol: strain -0.99 %, nonpolar stress -3.54 GPa, c/a 1.0162
  P(in,out) uC/cm2: false 0.0,9.8; referenced 0.0,0.0
f=+0% d=-1%: a_X=0.3861 nm, referenced a_par=0.3861 nm
  false protocol: strain +1.01 %, nonpolar stress +3.61 GPa, c/a 0.9838
  P(in,out) uC/cm2: false 13.9,0.0; referenced 0.0,0.0
f=+1% d=+1%: a_X=0.3939 nm, referenced a_par=0.3978 nm
  false protocol: strain +0.00 %, nonpolar stress +0.00 GPa, c/a 1.0000
  P(in,out) uC/cm2: false 0.0,0.0; referenced 13.8,0.0
f=+1% d=-1%: a_X=0.3861 nm, referenced a_par=0.3900 nm
  false protocol: strain +2.02 %, nonpolar stress +7.22 GPa, c/a 0.9678
  P(in,out) uC/cm2: false 23.0,0.0; referenced 13.8,0.0
both lattices from X (errors 0.8 %, 1.0 %), f=+1%: strain +0.80 %, P in-plane 11.1 uC/cm2
SPURIOUS TENSION giving d=+1%: 5.20 GPa
quadratic coefficients A_in, A_out, A_out-A_in in 1e6 J m/C^2:
  f=+0% reference : +50.0, +50.0, +0.0
  f=+0% referenced: -50.0, -50.0, -0.0
  f=+0% false     : +66.3, -145.0, -211.3
  f=+1% reference : -66.3, +145.0, +211.3
  f=+1% referenced: -167.4, +45.9, +213.4
  f=+1% false     : -50.0, -50.0, -0.0
H2, cc-pVTZ; reference CCSD = full CI in this basis
  CCSD length 0.07426 nm, stiffness 577 N/m
  LDA: length 0.07660 nm, error +3.15 %, predicted from force +3.05 %
    outward force at CCSD length 1.307 nN; stiffness/CCSD: same length 1.042, own minimum 0.900
  PBE: length 0.07508 nm, error +1.10 %, predicted from force +1.09 %
    outward force at CCSD length 0.466 nN; stiffness/CCSD: same length 1.010, own minimum 0.958
NEGLECTED EFFECTS (rough estimates)
  inputs: Curie constant 80000 K, T0 30 K, zero-point 40 K, expansion 1e-05 /K, eps_b 5
  thermal expansion over 300 K: 0.30 %
  zero-point rise of alpha: 28 1e6 J m/C^2
  alpha at 300 K: 191 1e6 J m/C^2; in-plane threshold +1.64 %
  open-circuit depolarizing term: 11294 1e6 J m/C^2
  dislocation critical thickness at 1 %: 4.2 nm (nu=0.24)
checks complete
```
